\section*{Question: When does a uniform Si--H vibration break up, and how much energy does a breather need?}

I am modelling the stretch vibrations of hydrogen on a hydrogen-terminated silicon surface, and I want to know whether the energy of a first overtone can stay localised. My model is classical and undamped. The silicon atoms are fixed, and each hydrogen atom, of mass $m=$ 1.008 amu, has a displacement $u$ along its bond and a Morse potential
\begin{equation}
V(u)=D\left(1-e^{-au}\right)^2,\qquad m\omega_0^2=2a^2D .
\end{equation}
Nearest neighbours $i,j$ are coupled by the energy $\tfrac12\kappa(u_i-u_j)^2$. These parameters are assumed, not measured:

\begin{itemize}
\item wavenumber $\omega_0/2\pi c=$ 2100 cm$^{-1}$
\item Morse parameter $a=$ 1.5 \AA$^{-1}$
\item coupling constant $\kappa=$ 1 N/m
\item lattice spacing $\ell=$ 3.8 \AA
\end{itemize}

\begin{enumerate}
\item All atoms of a long straight row oscillate in phase with amplitude $U=$ 0.01 \AA. Which modulations grow, and how fast?
\item Is there a minimum energy for a breather (a localised, time-periodic vibration) in a row? In a square layer? Is the overtone energy $2\hbar\omega_0$ enough in the layer?
\item Do the harmonics of such a breather fall into the phonon band?
\end{enumerate}

\section*{Answer}

\subsection*{1. The envelope equation}

Let $J=\kappa/m$, and let $\Delta u$ be the sum over nearest neighbours of (neighbour minus site). Expanding the Morse force to third order gives
\begin{equation}
\ddot u=-\omega_0^2\left(u-\tfrac32 a u^2+\tfrac76 a^2u^3\right)+J\Delta u .
\end{equation}
Take $a|\psi|$ as small of first order and $J/\omega_0^2$ as small of second order. Here $J/\omega_0^2=$ 0.00382 and $aU=$ 0.0150. Write
\begin{equation}
u=\left(\psi e^{-i\omega_0t}+\text{c.c.}\right)+b+\left(s\,e^{-2i\omega_0t}+\text{c.c.}\right),
\end{equation}
with $\psi$ slowly varying, so that the oscillation amplitude is $2|\psi|$. At second order, the static and double-frequency terms give
\begin{equation}
b=3a|\psi|^2,\qquad s=-\tfrac12 a\psi^2 .
\end{equation}
At third order, the terms in $e^{-i\omega_0t}$ give
\begin{equation}
-2i\omega_0\dot\psi=\omega_0^2a^2\left(9-\tfrac32-\tfrac72\right)|\psi|^2\psi+J\Delta\psi .
\end{equation}
The bracket equals 4, so
\begin{equation}
i\dot\psi+C\Delta\psi+Q|\psi|^2\psi=0,\qquad C=\frac{J}{2\omega_0},\quad Q=2\omega_0a^2 .
\end{equation}
For an envelope that varies slowly along the row, $C\Delta\psi\to P\psi_{xx}$ with $P=C\ell^2$. The numbers are $P=$ 10.9 \AA$^2$ per ps and $Q=$ 1.78 fs$^{-1}$ per \AA$^2$.

\subsection*{2. Modulational instability of the row}

The uniform solution is $\psi_0e^{iQ\psi_0^2t}$ with $\psi_0=U/2$. Replace $\psi_0$ by $\psi_0+r+iv$, where $r$ and $v$ are small, real and of wavenumber $K$. The linear equations are
\begin{equation}
\dot r=PK^2v,\qquad \dot v=\left(2Q\psi_0^2-PK^2\right)r ,
\end{equation}
so the growth rate $\sigma$ obeys
\begin{equation}
\sigma^2=PK^2\left(2Q\psi_0^2-PK^2\right).
\end{equation}
Growth requires $PQ>0$, which holds here, and $0<K^2<K_c^2=2Q\psi_0^2/P$. The maximum lies at $K^2=Q\psi_0^2/P$, where
\begin{equation}
\sigma_{\max}=Q\psi_0^2=\tfrac12\omega_0(aU)^2 .
\end{equation}

Modulations longer than $2\pi/K_c=$ 69.5 \AA\ therefore grow. The fastest has wavelength 98.4 \AA\ and grows at 44.5 ns$^{-1}$, that is, by a factor $e$ in 22.5 ps. Both wavelengths exceed ten lattice spacings, consistent with the slowly varying envelope.

\subsection*{3. Breather energy: the scaling}

To leading order the energy is that of the local oscillators:
\begin{equation}
E=2m\omega_0^2N,\qquad N=\sum_j|\psi_j|^2 .
\end{equation}
In $d$ dimensions, with $d=1,2,3$, a small breather has the form $\psi=A\,f\!\left(A\sqrt{Q/P}\,|\mathbf x|\right)e^{i\Lambda t}$ with $\Lambda\propto A^2$. Its size scales as $1/A$, so $E\propto A^2A^{-d}=A^{2-d}$.

In the row, the profile is
\begin{equation}
\psi=A\,\mathrm{sech}\!\left(A\sqrt{\tfrac{Q}{2P}}\,x\right)e^{iQA^2t/2},\qquad
E=\frac{4m\omega_0^2A}{\ell}\sqrt{\frac{2P}{Q}} .
\end{equation}
This energy goes to zero with $A$, so \textbf{the row has no threshold}. For $A=U/2$, that is, for a peak displacement amplitude $U$, the energy is 9.52 meV.

For $d=2$ the energy tends to a nonzero constant as $A\to0$, and for $d=3$ it diverges. The small-amplitude limit alone does not locate the minimum, because a narrow breather feels the discrete lattice. The next step therefore uses the lattice equation.

\subsection*{4. Bounds on the threshold in the square layer}

Insert $\psi_j=\phi_je^{i\Lambda t}$, multiply by $\phi_j^*$ and sum:
\begin{equation}
\Lambda N=Q\sum_j|\phi_j|^4-C\mathcal D,\qquad \mathcal D=\sum_{\text{bonds}}|\phi_i-\phi_j|^2 .
\end{equation}
Since $\mathcal D\le8N$, this gives $\Lambda>-8C$, which excludes frequencies above the band. A breather outside the band thus lies below it, with $\Lambda>0$, and
\begin{equation}
Q\sum_j|\phi_j|^4>C\mathcal D .
\end{equation}

\textbf{Lower bound.} Let $X$ be the sum of $\bigl||\phi_i|^2-|\phi_j|^2\bigr|$ over all horizontal bonds and $Y$ the same sum over vertical bonds. Approaching a site from both ends of its line shows that $2|\phi|^2$ is at most the part of $X$ from its horizontal line, and likewise at most the part of $Y$ from its vertical line. Multiplying these two bounds and summing over sites gives $4\sum|\phi|^4\le XY$. The Cauchy--Schwarz inequality gives $X\le2\sqrt{\mathcal D_xN}$ and $Y\le2\sqrt{\mathcal D_yN}$, where $\mathcal D_x+\mathcal D_y=\mathcal D$. Hence
\begin{equation}
\sum_j|\phi_j|^4\le N\sqrt{\mathcal D_x\mathcal D_y}\le\tfrac12N\mathcal D
\quad\Rightarrow\quad N>\frac{2C}{Q}.
\end{equation}

\textbf{Upper bound.} The lattice equation conserves $N$ and
\begin{equation}
H=C\mathcal D-\tfrac12Q\sum_j|\psi_j|^4 .
\end{equation}
By Weinstein's theorem for this equation on an infinite lattice, if the infimum of $H$ at fixed $N$ is negative, it is attained by a localised stationary state. An excitation on a single site has $H=4CN-\tfrac12QN^2$, which is negative for $N>8C/Q$. A breather therefore exists for each such $N$.

Inserting $C$ and $Q$ into $E=2m\omega_0^2N$ brackets the threshold:
\begin{equation}
\boxed{\frac{\kappa}{a^2}\le E_{\text{thr}}\le\frac{4\kappa}{a^2}}
\end{equation}
Numerically, \textbf{the threshold of the square layer lies between 27.7 and 111 meV}. The row breather's 9.52 meV is below this range, so no breather of that energy exists in the layer. The overtone energy $2\hbar\omega_0=$ 521 meV is above it, so \textbf{the overtone energy is enough} in this classical model.

\subsection*{5. Where the harmonics lie}

The band of the layer runs from $\omega_0$ to $\sqrt{\omega_0^2+8J}$, or from 2100 to 2132 cm$^{-1}$. Since $\sum|\phi|^4\le N^2$, the frequency shift obeys $\Lambda\le QN$. At the overtone energy, $N=\hbar/(m\omega_0)$, so the breather frequency $\omega_b=\omega_0-\Lambda$ satisfies
\begin{equation}
2\omega_b\ge2\left(\omega_0-\frac{2\hbar a^2}{m}\right).
\end{equation}
The right-hand side corresponds to 3899 cm$^{-1}$, above the top of the band. All higher harmonics lie higher still, and the static part lies below the band. \textbf{No harmonic falls into the band}, so none drives a travelling phonon that would carry the breather's energy away.